# The Treanor minimum in vibrationally excited nitrogen at 600 K: a program that tests the result

```python
# Result under test: vibrational exchange (V-V) in an anharmonic ladder
#   E_v = v*E10 - delta*v*(v-1),  E10 = we - 2*delta,  delta = wexe
# with a translational-rotational bath at T leads to the Treanor law
#   ln(N_v/N_0) = -v*E10/(k*T1) + delta*v*(v-1)/(k*T)
# whose minimum is at v* = 1/2 + (T/T1)*E10/(2*delta).
# T1 is defined by N_1/N_0 = exp(-E10/(k*T1)). Energies are in cm^-1.
# Time in the kinetic runs is in units of 1/(gas density * k_VV), where k_VV
# is the rate coefficient of the exchange (1,0) -> (0,1).
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from pyscf import gto, scf, cc, lib

lib.num_threads(1)
k_cm = const.k / (const.h * const.c * 100.0)      # cm^-1 per K

# ---------- inputs (molecular and rate data are rough) ----------
T, T1 = 600.0, 3000.0
we, delta = 2360.0, 14.3
cubic = -0.002            # third-order anharmonic constant, cm^-1
B_rot, alpha_rot = 2.0, 0.017   # rotational constant and its loss per level
k_vv, k_vt = 3e-14, 2e-20       # cm^3/s, lowest-level V-V and V-T
vt_growth = 0.2           # growth exponent of V-T per level
gap_range = 100.0         # decay of V-V rate with energy mismatch, cm^-1
pressure = 5.0            # Torr
kT, kT1 = k_cm * T, k_cm * T1
e10 = we - 2 * delta


def ladder(top, e10_value, delta_value):
    v = np.arange(top + 1.0)
    return v * e10_value - delta_value * v * (v - 1)


def treanor_log(v):
    return -v * e10 / kT1 + delta * v * (v - 1) / kT


v_star = 0.5 + (T / T1) * e10 / (2 * delta)


# ---------- kinetics in the logarithm of the populations ----------
def run(energy, start, vt_ratio=0.0, top_loss=0.0, hold=False, t_end=1e6):
    gap = np.diff(energy)
    v = np.arange(len(gap))
    mismatch = gap[:, None] - gap[None, :]
    rate = np.outer(v + 1.0, v + 1.0) * np.exp(
        -np.abs(mismatch) / gap_range + mismatch / (2 * kT))
    vt_down = vt_ratio * (v + 1) * np.exp(vt_growth * v)
    vt_up = vt_down * np.exp(-gap / kT)

    def rhs(t, y):
        n = np.exp(y)
        low, high = n[:-1], n[1:]
        down = high * (rate @ low) - low * (rate.T @ high)
        down = down + vt_down * high - vt_up * low
        dn = np.zeros_like(n)
        dn[:-1] += down
        dn[1:] -= down
        dn[-1] -= top_loss * n[-1]
        dy = dn / n
        if hold:
            dy[:2] = 0.0
        return dy

    times = np.concatenate(([0.0], np.logspace(-2, np.log10(t_end), 41)))
    times[-1] = t_end
    sol = solve_ivp(rhs, (0, t_end), np.log(start), method="BDF",
                    t_eval=times, rtol=1e-8, atol=1e-9)
    assert sol.success
    # stationary: no change over the last factor of at least three in time
    assert np.max(np.abs(sol.y[:, -1] - sol.y[:, -4])) < 1e-3
    return sol.y


def start_with_quanta(top, quanta):
    """Non-Boltzmann start (1+v)*q**v with a given mean number of quanta."""
    v = np.arange(top + 1.0)

    def shape(q):
        n = (1 + v) * q ** v
        return n / n.sum()
    q = brentq(lambda x: shape(x) @ v - quanta, 1e-3, 0.9, xtol=1e-14)
    return shape(q)


# closed anharmonic ladder: V-V exchange only
top = 24
levels = np.arange(top + 1.0)
energy = ladder(top, e10, delta)
target = np.exp(treanor_log(levels))
quanta = target @ levels / target.sum()
start = start_with_quanta(top, quanta)
history = run(energy, start)
final = np.exp(history[:, -1])
final_log = history[:, -1] - history[0, -1]
closed_error = np.max(np.abs(final_log - treanor_log(levels)))
T1_kinetic = -e10 / (k_cm * final_log[1])
lowest = int(np.argmin(final))
left, mid, right = final_log[lowest - 1:lowest + 2]
vertex = lowest + 0.5 * (left - right) / (left - 2 * mid + right)
start_error = np.max(np.abs(np.log(start / start[0]) - treanor_log(levels)))
assert start_error > 1.0
assert closed_error < 5e-3
assert abs(T1_kinetic - T1) < 2.0
assert lowest == 17
assert abs(vertex - v_star) < 0.02
assert abs(final.sum() - 1) < 1e-4 and abs(final @ levels - quanta) < 1e-4
free = np.sum(np.exp(history) * (history + energy[:, None] / kT), axis=0)
assert np.all(np.diff(free) < 1e-6) and free[-1] < free[0] - 1e-3

# harmonic ladder: the same exchange gives no minimum
harmonic = run(ladder(top, e10, 0.0), start)[:, -1]
harmonic_steps = np.diff(harmonic)
assert np.all(harmonic_steps < 0)
assert np.ptp(harmonic_steps) < 5e-3

# ---------- anharmonicity of N2 from a computed potential curve ----------
r_min, r_max, n_nodes = 0.90, 1.38, 9             # angstrom
nodes = np.cos(np.pi * (np.arange(n_nodes) + 0.5) / n_nodes)
distances = 0.5 * (r_min + r_max) + 0.5 * (r_max - r_min) * nodes
curve = []
for r in distances:
    mol = gto.M(atom=f"N 0 0 0; N 0 0 {r:.12f}", basis="cc-pvdz", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    coupled = cc.CCSD(mf, frozen=2)
    coupled.conv_tol, coupled.conv_tol_normt = 1e-9, 1e-7
    coupled.kernel()
    assert mf.converged and coupled.converged
    curve.append(coupled.e_tot + coupled.ccsd_t())
curve = np.array(curve)
potential = np.polynomial.Chebyshev.fit(
    distances, curve - curve.min(), n_nodes - 1, domain=[r_min, r_max])
bohr = const.physical_constants["Bohr radius"][0] * 1e10
hartree_cm = const.physical_constants[
    "hartree-inverse meter relationship"][0] / 100
reduced_mass = 0.5 * 14.003 * const.atomic_mass / const.m_e
grid = np.linspace(r_min, r_max, 141)
step = (grid[1] - grid[0]) / bohr
index = np.arange(len(grid))
diff = index[:, None] - index[None, :]
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi ** 2 / 3, 2.0 / safe ** 2)
kinetic = kinetic * (-1.0) ** np.abs(diff) / (2 * reduced_mass * step ** 2)
vib = np.linalg.eigvalsh(kinetic + np.diag(potential(grid)))[:3] * hartree_cm
e10_calc = vib[1] - vib[0]
delta_calc = -0.5 * (vib[2] - 2 * vib[1] + vib[0])
v_star_calc = 0.5 + (T / T1) * e10_calc / (2 * delta_calc)
assert abs(e10_calc / e10 - 1) < 0.03
assert abs(delta_calc / delta - 1) < 0.10
assert abs(v_star_calc - 17) < 1.5


# ---------- neglected terms in the level energies ----------
def shifted_minimum(cubic_value, alpha_value):
    def log_pop(v):
        rotation = -np.log(1 - alpha_value * v / B_rot)
        extra = cubic_value * v * (v - 1) * (v + 2.5)
        return treanor_log(v) - extra / kT + rotation
    h = 1e-3
    return brentq(lambda v: log_pop(v + h) - log_pop(v - h), 5, 30)


shift_cubic = shifted_minimum(cubic, 0.0) - v_star
shift_rotation = shifted_minimum(0.0, alpha_rot) - v_star
assert abs(shifted_minimum(0.0, 0.0) - v_star) < 1e-6
assert abs(shift_cubic) < 0.5 and abs(shift_rotation) < 0.5

# ---------- open ladder: V-T loss and dissociation, N0 and N1 held ----------
top_open = 45
v_open = np.arange(top_open + 1.0)
open_energy = ladder(top_open, e10, delta)
open_start = np.exp(-v_open * e10 / kT1)
open_start /= open_start.sum()
boosts = (1.0, 1e2, 1e4)
open_runs = []
for boost in boosts:
    y = run(open_energy, open_start, vt_ratio=boost * k_vt / k_vv,
            top_loss=1.0, hold=True)[:, -1]
    open_runs.append(y - y[0])
ratio17 = [np.exp(y[17] - treanor_log(17)) for y in open_runs]
ratio35 = np.exp(open_runs[0][35] - treanor_log(35))
assert 0.1 < ratio17[0] < 1.01
assert ratio35 < 1e-2
assert ratio17[0] > ratio17[1] > ratio17[2]
open_steps = np.diff(open_runs[0])
rising = np.where(open_steps > 0)[0]

# ---------- output ----------
density = pressure * const.torr / (const.k * T) * 1e-6
print(f"gas temperature T = {T:.0f} K, first-level T1 = {T1:.0f} K")
print(f"rough input we = {we:.0f} cm^-1, wexe = {delta:.1f} cm^-1")
print(f"E10 = {e10:.1f} cm^-1 = {e10*const.h*const.c*100/const.e:.4f} eV")
print(f"kT = {kT:.2f} cm^-1, kT1 = {kT1:.2f} cm^-1")
print(f"E10/kT1 = {e10/kT1:.4f}, delta/kT = {delta/kT:.5f}")
print(f"step ratio passes 1 at v = {v_star-0.5:.3f}")
print(f"formula minimum v* = {v_star:.3f}")
for v in (16, 17, 18):
    print(f"Treanor N{v}/N0 = {np.exp(treanor_log(v)):.4e}")
print(f"Boltzmann N17/N0 at T1 = {np.exp(-energy[17]/kT1):.3e}")
print(f"Boltzmann N17/N0 at T = {np.exp(-energy[17]/kT):.3e}")
print(f"closed ladder: levels 0 to {top}, mean quanta {quanta:.4f}")
print(f"closed ladder: start, largest log deviation {start_error:.2f}")
print(f"closed ladder: final, largest log deviation {closed_error:.1e}")
print(f"closed ladder: final T1 = {T1_kinetic:.2f} K")
print(f"closed ladder: lowest level {lowest}, vertex {vertex:.3f}")
print(f"closed ladder: Phi from {free[0]:.4f} to {free[-1]:.4f}")
print(f"harmonic ladder: log step {harmonic_steps.mean():.4f} at every level")
print(f"CCSD(T)/cc-pVDZ E10 = {e10_calc:.1f} cm^-1")
print(f"CCSD(T)/cc-pVDZ wexe = {delta_calc:.2f} cm^-1")
print(f"v* with the computed constants = {v_star_calc:.2f}")
print(f"rough cubic constant {cubic} cm^-1 shifts v* by {shift_cubic:.3f}")
print(f"rough B = {B_rot} cm^-1, alpha = {alpha_rot} cm^-1")
print(f"rotational constant change shifts v* by {shift_rotation:.3f}")
print(f"rough k_VV = {k_vv:.0e} cm^3/s, k_VT = {k_vt:.0e} cm^3/s")
print(f"V-T growth {vt_growth} per level, V-V range {gap_range:.0f} cm^-1")
print(f"pressure {pressure:.0f} Torr, gas density {density:.2e} cm^-3")
print(f"V-V time 1/(density*k_VV) = {1e3/(density*k_vv):.3f} ms")
print(f"open ladder: top level {top_open}, removal rate 1 (V-V units)")
for v in (5, 10, 14, 17, 20, 25, 30, 35, 40):
    print(f"v={v}: open N/N0 {np.exp(open_runs[0][v]):.3e},"
          f" Treanor {np.exp(treanor_log(v)):.3e}")
if len(rising):
    print(f"open ladder: population first rises above level {rising[0]}")
else:
    print("open ladder: population falls at every level")
for boost, ratio in zip(boosts, ratio17):
    print(f"V-T rate x {boost:.0f}: open/Treanor at v=17 = {ratio:.3e}")
print("all assertions hold")
```

Output:

```
gas temperature T = 600 K, first-level T1 = 3000 K
rough input we = 2360 cm^-1, wexe = 14.3 cm^-1
E10 = 2331.4 cm^-1 = 0.2891 eV
kT = 417.02 cm^-1, kT1 = 2085.10 cm^-1
E10/kT1 = 1.1181, delta/kT = 0.03429
step ratio passes 1 at v = 16.303
formula minimum v* = 16.803
Treanor N16/N0 = 6.3776e-05
Treanor N17/N0 = 6.2462e-05
Treanor N18/N0 = 6.5518e-05
Boltzmann N17/N0 at T1 = 3.590e-08
Boltzmann N17/N0 at T = 5.960e-38
closed ladder: levels 0 to 24, mean quanta 0.5742
closed ladder: start, largest log deviation 24.88
closed ladder: final, largest log deviation 9.9e-07
closed ladder: final T1 = 3000.00 K
closed ladder: lowest level 17, vertex 16.803
closed ladder: Phi from 2.1666 to 2.1509
harmonic ladder: log step -1.0086 at every level
CCSD(T)/cc-pVDZ E10 = 2309.9 cm^-1
CCSD(T)/cc-pVDZ wexe = 14.52 cm^-1
v* with the computed constants = 16.41
rough cubic constant -0.002 cm^-1 shifts v* by -0.062
rough B = 2.0 cm^-1, alpha = 0.017 cm^-1
rotational constant change shifts v* by -0.144
rough k_VV = 3e-14 cm^3/s, k_VT = 2e-20 cm^3/s
V-T growth 0.2 per level, V-V range 100 cm^-1
pressure 5 Torr, gas density 8.05e+16 cm^-3
V-V time 1/(density*k_VV) = 0.414 ms
open ladder: top level 45, removal rate 1 (V-V units)
v=5: open N/N0 7.407e-03, Treanor 7.411e-03
v=10: open N/N0 3.038e-04, Treanor 3.050e-04
v=14: open N/N0 7.926e-05, Treanor 8.167e-05
v=17: open N/N0 5.511e-05, Treanor 6.246e-05
v=20: open N/N0 5.683e-05, Treanor 8.855e-05
v=25: open N/N0 7.181e-05, Treanor 6.245e-04
v=30: open N/N0 7.078e-05, Treanor 2.446e-02
v=35: open N/N0 5.640e-05, Treanor 5.322e+00
v=40: open N/N0 2.573e-05, Treanor 6.431e+03
open ladder: population first rises above level 18
V-T rate x 1: open/Treanor at v=17 = 8.823e-01
V-T rate x 100: open/Treanor at v=17 = 7.569e-01
V-T rate x 10000: open/Treanor at v=17 = 5.319e-05
all assertions hold
```
